Worked problem: natural occupations and cumulants from first-order doubles

Problem

One valence pair of a process-gas molecule such as H₂O is represented by a model with two electrons in three real, orthonormal, canonical Hartree–Fock orbitals: φ₀ is doubly occupied, φ₁ and φ₂ are virtual. All orbital energies and integrals are assumed parameters, and the results are those of the model. The orbital energies are

ε₀ = −16 eV, ε₁ = 5 eV, ε₂ = 20 eV.

Let (pq|xy) be the Coulomb energy between the products φ_pφ_q and φ_xφ_y, and let K_μν = (μ0|ν0) for μ, ν = 1, 2, with

K₁₁ = 2 eV, K₁₂ = 2 eV, K₂₂ = 3 eV.

Integrals in which the index 0 appears once or three times vanish, except (11|10) = w = 1 eV and its equivalents by permutation symmetry. The remaining integrals do not enter the terms asked for.

(a) For a general closed-shell reference, derive the one-body density matrix through second order in Møller–Plesset theory. At which order does its occupied–virtual block shift the natural occupations?

(b) Find the leading orders of the two- and three-body cumulants.

(c) Evaluate the leading terms for the model.

(d) Discard the virtual natural orbitals whose occupation per spin is below 0.001. What fraction of the second-order correlation energy remains? Compare with keeping one canonical virtual orbital.

Solution

Conventions and wavefunction

Spin orbitals i, j, k are occupied in the reference determinant Φ, spin orbitals a, b, c are virtual, and p, q, r, x, y, z are general. The operators p† and p create and annihilate an electron, and ⟨pq||xy⟩ = (px|qy) − (py|qx), with spin integration included. Sums are unrestricted unless marked.

Write H = F + λV, where F is the Fock operator and λ = 1 gives the full Hamiltonian. We take real orbitals and a nondegenerate ground state Φ of F. In intermediate normalisation,

Ψ = Φ + λΨ₁ + λ²Ψ₂ + …, ⟨Ψ|Ψ⟩ = 1 + O(λ²).

V is at most a two-body operator, and Brillouin's theorem removes its coupling of Φ to single excitations. Hence Ψ₁ consists of doubles:

Ψ₁ = ¼ Σ_ijab t_ij^ab a†b† j i Φ, t_ij^ab = ⟨ab||ij⟩/(ε_i + ε_j − ε_a − ε_b). (1)

The second-order energy is E₂ = ¼ Σ_ijab ⟨ij||ab⟩ t_ij^ab. Projecting the second-order Schrödinger equation on Φ_i^a = a† i Φ gives the coefficients of the singles in Ψ₂:

s_ia = ⟨Φ_i^a|V|Ψ₁⟩/(ε_i − ε_a). (2)

(a) One-body density matrix

Define γ_pq = ⟨p†q⟩, where brackets denote the normalised expectation value in Ψ. The eigenvalues of γ are the natural occupations.

Up to normalisation, γ_ab is the overlap of aΨ with bΨ, and δ_ij − γ_ij is the overlap of j†Ψ with i†Ψ. Since aΦ = 0 and i†Φ = 0, these vectors begin at first order, with

aΨ₁ = Σ_(i<j) Σ_c t_ij^ac c† j i Φ,

i†Ψ₁ = −Σ_k Σ_(a<b) t_ik^ab a†b† k Φ.

The determinants in each sum are orthonormal, and releasing the restriction on a pair of indices gives a factor ½. Therefore

γ_ij = δ_ij − λ²A_ij + O(λ³), A_ij = ½ Σ_kab t_ik^ab t_jk^ab,

γ_ab = λ²D_ab + O(λ³), D_ab = ½ Σ_ijc t_ij^ac t_ij^bc. (3)

A and D are matrices of overlaps, so their eigenvalues are non-negative. Their traces are equal, which conserves the electron number.

The operator i†a lowers the excitation level by one. It connects Ψ₁ neither to Φ nor to itself, and its leading contribution is ⟨Φ|i†a|Ψ₂⟩:

γ_ia = λ²s_ia + O(λ³).

Now partition γ into occupied (o) and virtual (v) blocks. For an eigenvalue n near 0, eliminating the occupied component of the eigenvector leaves

[γ_vv − γ_vo(γ_oo − n)⁻¹γ_ov] u = n u.

The inverse is 1 + O(λ²), so the coupling adds −λ⁴sᵀs to γ_vv at leading order. For n near 1, eliminating the virtual component likewise adds +λ⁴ssᵀ to γ_oo. If u and v are normalised eigenvectors of D and A with nondegenerate eigenvalues, the leading shifts are

δn = −λ⁴|su|² (virtual), δn = +λ⁴|sᵀv|² (occupied). (4)

The occupations thus leave 0 and 1 at second order, by the eigenvalues of λ²D and −λ²A. The occupied–virtual block, itself of second order, shifts them at fourth order. Equation (4) is the effect of that block with the diagonal blocks held fixed; those have third- and fourth-order terms of their own.

(b) Cumulants

Let Γ₂(pq;xy) = ⟨p†q† y x⟩ and Γ₃(pqr;xyz) = ⟨p†q†r† z y x⟩. Square brackets will denote the sum of all distinct products obtained by distributing the indices over the factors, each with its permutation sign. For example, [γγ] = γ_px γ_qy − γ_py γ_qx. The cumulants Λ₂ and Λ₃ are defined by

Γ₂ = [γγ] + Λ₂, Γ₃ = [γγγ] + [γΛ₂] + Λ₃. (5)

Write γ = g + m, where g is the density matrix of Φ and m = O(λ²) by part (a). Let M₂ and M₃ be the expectation values of the same operator strings, normal-ordered with respect to Φ. Wick's theorem gives

Γ₂ = [gg] + [gm] + M₂, Γ₃ = [ggg] + [ggm] + [gM₂] + M₃.

On comparison with (5), every term containing g cancels:

Λ₂ = M₂ − [mm], Λ₃ = M₃ − [mΛ₂] − [mmm]. (6)

A normal-ordered string has zero expectation value in Φ. Its first-order term is a matrix element between Φ and Ψ₁, which vanishes unless the string consists of the four operators that create or remove a double excitation. Hence

Λ₂(ab;ij) = Λ₂(ij;ab) = λt_ij^ab + O(λ²), (7)

and the other blocks of Λ₂ are O(λ²).

A string of six operators has no first-order term. Since [mΛ₂] = O(λ³), the cumulant Λ₃ equals M₃ through second order. To see that this order survives, take the diagonal element for i, j, a with i ≠ j. Its normal-ordered string is (i†i − 1)(j†j − 1)a†a, whose expectation value is the probability that i and j are empty while a is filled:

Λ₃(ija;ija) = λ² Σ_b (t_ij^ab)² + O(λ³). (8)

(c) Numbers for the model

We set λ = 1 in each leading term. By (1), the amplitude for 0α0β → μανβ is

τ_μν = −K_μν/Δ_μν, Δ_μν = ε_μ + ε_ν − 2ε₀.

The denominators are Δ₁₁ = 42 eV, Δ₁₂ = 57 eV and Δ₂₂ = 72 eV. The energy units cancel in the amplitudes:

τ₁₁ = −0.0476, τ₁₂ = −0.0351, τ₂₂ = −0.0417.

In (3) the two orderings of the pair cancel the factor ½. For each spin, D is the matrix square τ² and A = tr τ², so

D₁₁ = τ₁₁² + τ₁₂² = 0.00350,
D₂₂ = τ₁₂² + τ₂₂² = 0.00297,
D₁₂ = τ₁₂(τ₁₁ + τ₂₂) = 0.00313.

The virtual occupations per spin are

n± = ½(D₁₁ + D₂₂) ± √[¼(D₁₁ − D₂₂)² + D₁₂²],

which gives n₊ = 0.00638 and n₋ = 8.89 × 10⁻⁵. The occupied orbital keeps n₀ = 1 − n₊ − n₋ = 0.99353. The natural orbital belonging to n₊ is

φ₊ = φ₁ cos θ + φ₂ sin θ, tan 2θ = 2D₁₂/(D₁₁ − D₂₂), θ = 42.6°.

By the Slater–Condon rules, V couples the single 0α → κα to the double 0α0β → μανβ with the element (κμ|0ν) − δ_κμ(00|0ν). With the given integrals, (2) yields s₀₂ = 0 and

s₀₁ = wτ₁₁/(ε₀ − ε₁) = 0.00227.

The shifts (4) sum to zero:

δn₀ = s₀₁² = 5.14 × 10⁻⁶,
δn₊ = −s₀₁² cos²θ = −2.79 × 10⁻⁶,
δn₋ = −s₀₁² sin²θ = −2.35 × 10⁻⁶.

Equations (7) and (8) give

Λ₂(1α1β;0α0β) = τ₁₁ = −0.0476,
Λ₃(0α0β1α;0α0β1α) = τ₁₁² + τ₁₂² = 0.00350.

For two electrons Γ₃ vanishes, so this nonzero Λ₃ cancels the product terms in (5).

(d) Frozen natural orbitals

In the full virtual space,

E₂ = −K₁₁²/Δ₁₁ − 2K₁₂²/Δ₁₂ − K₂₂²/Δ₂₂ = −0.3606 eV.

The frozen-natural-orbital construction leaves the occupied Hartree–Fock orbitals unchanged and truncates the virtual space in the eigenbasis of D. Here n₊ lies above the threshold and n₋ below it, so φ₊ is retained. Equation (1) requires F to be diagonal in the retained space, which a single orbital satisfies. Its energy and exchange integral are

ε₊ = ε₁ cos²θ + ε₂ sin²θ = 11.9 eV,

K₊ = K₁₁ cos²θ + 2K₁₂ sin θ cos θ + K₂₂ sin²θ = 4.45 eV.

The truncated second-order energy is

E₂′ = −K₊²/[2(ε₊ − ε₀)] = −0.3554 eV,

or 98.6 % of E₂. Keeping φ₁ alone gives −K₁₁²/Δ₁₁ = −0.0952 eV, or 26.4 %. Keeping φ₂ alone gives −K₂₂²/Δ₂₂ = −0.125 eV, or 34.7 %. With one virtual orbital retained, the natural orbital recovers more than twice as much of the model's second-order energy as either canonical orbital.